How Doping Moves the Fermi Level Among Strongly Negative-U Centres, part 2

A glass contains defect centres with charge states D⁺, D⁰ and D⁻, holding n = 0, 1 and 2 electrons. The claim is that donors amounting to half the number of centres move the Fermi level E_F only slightly if the centres have a strongly negative U.

Energies are measured from D⁺. The first electron costs e₁, the (+/0) level, and the second e₂, the (0/−) level. With U = e₂ − e₁ and the (+/−) level L = (e₁ + e₂)/2,

e₁ = L − U/2
e₂ = L + U/2

At temperature T, with k Boltzmann's constant, the probability of n electrons is proportional to

w_n = g_n exp[−(E_n − nE_F)/kT]

where E₀ = 0, E₁ = e₁ and E₂ = e₁ + e₂. The degeneracies of D⁺, D⁰ and D⁻ are written g₊, g₀ and g₋.

N is the density of centres, N₊ and N₋ those of D⁺ and D⁻, N_D and N_A those of ionised donors and acceptors, n_c and p_c those of free electrons and holes. Neutrality reads

N₊ − N₋ + N_D − N_A + p_c − n_c = 0

The net doping per centre is x = (N_D − N_A)/N, and y = (E_F − L)/kT. For g₊ = g₋, without neutral centres and free carriers, x = tanh y and

E_F − L = (kT/2) ln[(1 + x)/(1 − x)]

The response to the Fermi level is then

dx/dE_F = (1 − x²)/kT

Unequal degeneracies add (kT/2) ln(g₊/g₋) to the shift.

In the example L = 0.90 eV above the valence band edge, U = −0.70 eV, g₊ = g₋ = 1 and g₀ = 2. At 300 K, kT = 25.852 meV, and the shift is 14.20 meV at x = 0.50 and 68.42 meV at x = 0.99. A canonical count of arrangements, with the number of electrons fixed, confirmed the value at x = 0.50.

Q: You removed the neutral centres by saying that they are rare. Put them back and show me what they do.

A: With g₊ = g₋, the three weights are

D⁺: g₊
D⁰: g₀ exp[(E_F − e₁)/kT] = g₀ exp(y + U/2kT)
D⁻: g₊ exp(2y)

The middle line uses e₁ = L − U/2. Divide all three by g₊ exp(y), which does not alter their proportions:

D⁺: exp(−y)
D⁰: r
D⁻: exp(y)

where

r = (g₀/g₊) exp(U/2kT)

Neutrality says that x is the fraction of D⁻ minus the fraction of D⁺:

x = [exp(y) − exp(−y)]/[exp(y) + exp(−y) + r]

To solve this, put u = exp(y), multiply out, and then multiply by u:

u² − 1 = x(u² + 1 + ru)
(1 − x)u² − rxu − (1 + x) = 0

Without r the positive solution is u = √[(1 + x)/(1 − x)]. So write u = v√[(1 + x)/(1 − x)], where v measures the departure. Substitution gives

(1 + x)v² − rxv√[(1 + x)/(1 − x)] − (1 + x) = 0

Divide by (1 + x)v:

v − 1/v = rx/√(1 − x²)

The left side is 2 sinh(ln v). Since y = artanh x + ln v,

E_F − L = kT artanh x + kT arsinh{rx/[2√(1 − x²)]}

The second term is the whole effect of the neutral state. It has the sign of x, so neutral centres increase the shift in either direction.

Q: And its size for U = −0.70 eV?

A: With g₀/g₊ = 2,

r = 2 exp(−350/25.852) = 2.64 × 10⁻⁶

For a small argument, arsinh s ≈ s. At x = 0.50, √(1 − x²) = 0.866, and the correction is

25.852 meV × 2.64 × 10⁻⁶ × 0.50/(2 × 0.866) = 2.0 × 10⁻⁵ meV

The neutral fraction is r/(2 cosh y + r). To leading order in r, tanh y = x, so cosh y = 1/√(1 − x²), and the fraction becomes

(r/2)√(1 − x²) = 1.1 × 10⁻⁶

D⁰ can safely be dropped when r ≪ 2√(1 − x²). At small or moderate doping this means small r, hence |U| well above 2kT. Close to |x| = 1 we have 1 − x² ≈ 2(1 − |x|), and the condition becomes 1 − |x| ≫ r²/8.

For a weakly negative U it fails. With U = −0.05 eV and everything else unchanged, the shift at x = 0.50 is 19.83 meV instead of 14.20 meV. So "strongly" is a needed word in the claim.

Q: Perhaps any dense set of centres would hold the Fermi level. What does the negative sign really contribute?

A: Reverse the sign and hold L, x, N and T fixed. The solution above did not assume a sign for U. For U = +0.70 eV, r is very large. For a large positive argument arsinh s ≈ ln(2s), so for donor doping

y ≈ (1/2) ln[(1 + x)/(1 − x)] + ln[rx/√(1 − x²)]

Since √(1 − x²) = √(1 + x)√(1 − x), the factors √(1 + x) cancel and the factors √(1 − x) combine:

y ≈ ln[rx/(1 − x)]

Insert r and multiply by kT:

E_F − L ≈ U/2 + kT ln[(g₀/g₊)x/(1 − x)]

At x = 0.50 this is 350 + 25.852 × ln 2 = 367.9 meV, which the numerical solution of neutrality confirms. The Fermi level has moved 26 times as far as for U = −0.70 eV.

The reason is visible in the populations. With positive U nearly all centres are neutral at x = 0. Donor electrons turn D⁰ into D⁻, and this happens near the (0/−) level, which lies U/2 above L. With acceptors the centres turn from D⁰ into D⁺ near the (+/0) level, U/2 below L. Between the two levels there is almost no charge to exchange, so a little doping carries E_F far towards one of them. With negative U, both D⁺ and D⁻ are plentiful at L, and each can turn into the other there.

Q: Free carriers were also set aside. The Fermi level has moved towards the conduction band; why do the electrons not escape into it?

A: A few do. Take a gap of 1.80 eV, so that L is at midgap, and an effective density of states of 10²⁰ cm⁻³ in each band. For a Fermi level well inside the gap, Boltzmann statistics give

n_c = 10²⁰ cm⁻³ × exp[−(E_c − E_F)/kT]

where E_c is the conduction band edge. At x = 0.50, E_c − E_F = 900 − 14.2 = 885.8 meV, and n_c = 1.3 × 10⁵ cm⁻³. The hole density is 4.4 × 10⁴ cm⁻³. With N = 10¹⁷ cm⁻³, the donors supply 5 × 10¹⁶ cm⁻³ electrons, so the carriers are about twelve orders of magnitude too few to matter. Solving neutrality with carriers and neutral centres together gives a shift of 14.2007 meV, unchanged to the digits shown.

Q: Then give the centres more than they can take. What happens at x = 1.1?

A: Once nearly every centre is D⁻, the remaining electrons must go elsewhere. In this model the conduction band is the only place left. The excess is

n_c = (1.1 − 1) × 10¹⁷ = 10¹⁶ cm⁻³

Solve the Boltzmann expression for the distance to the band edge:

E_c − E_F = kT ln(10²⁰/10¹⁶) = 25.852 × ln(10⁴) = 238.1 meV

The Fermi level is therefore 900 − 238.1 = 661.9 meV above L. Going from x = 0.99 to x = 1.1 moves it from 68 meV to 662 meV. The pinning has a capacity of one net electron per centre, and it ends when that is used up. In a glass, other states in the gap or in the band tails could take some of the excess, so 662 meV belongs to the model with sharp bands.

Q: I would use such a material over a range of temperatures. Does the Fermi level drift?

A: Relative to L, and at fixed x, the ideal shift is proportional to T. For x = 0.50 it is 11.83 meV at 250 K and 16.57 meV at 350 K. The level L may itself move relative to the band edges as the gap changes with temperature. That movement is not included here, and the shift refers to L at the same temperature.

Q: You keep saying "glass", yet you give every centre the same L. In a disordered solid the surroundings differ. Does this not spoil the result?

A: It changes the number considerably. Suppose each centre remains strongly negative-U, but L varies from centre to centre about a mean L_m. A centre with level L has D⁻ probability minus D⁺ probability equal to tanh[(E_F − L)/kT]. Neutrality applies to the average:

x = ⟨tanh[(E_F − L)/kT]⟩

For a Gaussian distribution with a standard deviation of 50 meV, an assumed rough value, the numerical solution at x = 0.50 is E_F − L_m = 37.1 meV. This is 2.6 times the ideal 14.2 meV.

Q: Is the increase an accident of the Gaussian?

A: No. Any distribution that is symmetric about L_m increases the shift. Pair a centre at L_m + δ with one at L_m − δ, and write a = (E_F − L_m)/kT > 0 and b = δ/kT. Bringing the two terms to a common denominator gives

tanh(a − b) + tanh(a + b) = sinh(2a)/[cosh(a − b) cosh(a + b)]

The product in the denominator equals [cosh(2a) + cosh(2b)]/2, so the sum is

2 sinh(2a)/[cosh(2a) + cosh(2b)]

For b = 0 this is 2 tanh a. For b ≠ 0, cosh(2b) > 1 and the sum is smaller. At the same Fermi level, the spread centres hold less net negative charge. The average negative charge rises with E_F, so E_F must go higher to reach the same x.

When the spread far exceeds kT, the centres with L below E_F are nearly all D⁻ and the rest nearly all D⁺. The Fermi level then sits where a fraction (1 + x)/2 of the levels lie below it. Its shift is set by the width of the distribution, and no longer by kT. With 50 meV against 25.9 meV the example is on the way to that limit.

Q: Charged centres also act on one another. Random charges should spread the levels even if the chemistry is uniform.

A: They do, and the size can be estimated. Let q be the elementary charge, ε the permittivity and φ the electrostatic potential. A positive φ lowers the local L by qφ. By the response found in the first half, each centre gains on average (1 − x²)qφ/kT electrons. The induced charge density is

ρ = −q²N(1 − x²)φ/kT

Poisson's equation, ∇²φ = −ρ/ε, becomes ∇²φ = φ/λ² with

λ² = εkT/[q²N(1 − x²)]

For a relative permittivity of 10, λ = 13.8 nm. The energy of an electron at distance R from a unit charge then has the magnitude

V(R) = (A/R) exp(−R/λ), A = q²/(4πε)

The expression for λ² gives A without further constants. With N = 10⁻⁴ nm⁻³,

A = kT/[4πN(1 − x²)λ²] = 25.852/(4π × 10⁻⁴ × 0.75 × 13.8²) = 144 meV nm

Treat the centres and the xN dopants as uncorrelated charges of total density N(1 + x), with no acceptors present. Their mean potential vanishes by neutrality. For uncorrelated positions the variances of the contributions add:

s² = N(1 + x) ∫ V² 4πR² dR = N(1 + x) × 4πA² ∫ exp(−2R/λ) dR

The last integral, from zero to infinity, is λ/2. Hence

s² = 2πλA²N(1 + x)

and s = √(2π × 13.8 × 144² × 1.5 × 10⁻⁴) = 16.4 meV.

This is a size and not a precise value. A sphere of radius λ contains 1.1 centres on average, too few for a smooth screening cloud, and the same centres have been counted as sources and as screeners. Taken alone, as a frozen Gaussian spread, it raises the shift from 14.2 to about 18 meV. That overstates the rise, for two reasons. With so few charges in range the potential is not Gaussian: much of its variance comes from rare close neighbours, and a frozen spread of the true shape gives about 17 meV. In equilibrium the charges on the centres also rearrange, which a frozen spread leaves out, and this brings the shift to about 16 meV. If the Coulomb spread is independent of the 50 meV spread, the variances add to a width of √(50² + 16.4²) = 52.6 meV, and the shift becomes about 39 meV. The 50 meV spread also weakens the screening; allowing for this in the same estimate would add about 1 meV.

Q: Dopants may be present while the glass forms. Why should the number of centres stay the same?

A: It may not. Suppose that D⁺ and D⁻ form together from the host, without a net exchange of electrons. For dilute centres at a given formation temperature, mass action then fixes the product N₊N₋. Without doping each density is N_u/2, where N_u is the undoped total, so

N₊N₋ = N_u²/4

With net dopant density D, neutrality gives N₋ − N₊ = D. The total follows from

(N₊ + N₋)² = (N₋ − N₊)² + 4N₊N₋ = D² + N_u²

For D = 5 × 10¹⁶ cm⁻³ and N_u = 10¹⁷ cm⁻³ the total is 1.118 × 10¹⁷ cm⁻³. Let this number be frozen in on cooling. The doping per centre is then 0.447 and not 0.50.

For centres with a single L, tanh y = D/√(D² + N_u²). Then 1 − tanh² y = N_u²/(D² + N_u²), and dividing tanh y by the square root of this gives sinh y = D/N_u. The shift is

E_F − L = kT arsinh(D/N_u) = 12.4 meV

The added centres reduce the shift a little.

Q: Which real glass do you have in mind, and would you predict 14 meV for it?

A: The regime is that of arsenic selenide glass, As₂Se₃, in which negative-U centres are pictured as chalcogen atoms with one bond too many or too few. The gap of 1.8 eV is a rough typical value. U = −0.7 eV, 10¹⁷ centres per cm³, the band densities and the permittivity of 10 are rough values, and the midgap position of L is a simplification. I would not predict 14 meV. One assumption that disorder breaks is the single level L: with the assumed spread and the Coulomb estimate, the shift is about 39 meV. Dopants in a glass may also bond without becoming ionised, which lowers x. Close D⁺–D⁻ pairs and dopants bound to centres are outside the model, and their effect has not been sized.

Q: Then what survives of the claim, if disorder more than doubles the number?

A: The formula holds for identical, independent centres in equilibrium, with equal degeneracies of D⁺ and D⁻, negative U of size |U| ≫ kT, |x| < 1 and few free carriers. With disorder the shift is set by kT and the spread of L together. In the example it is still about a tenth of the 368 meV found for identical centres with U = +0.70 eV. The numerical output gives the values behind this comparison.

Computed results

```
Gap (rough input): 1.80 eV
(+/-) level above valence edge: 0.90 eV
U (rough input): -0.70 eV
(+/0) level: 1.25 eV
(0/-) level: 0.55 eV
Centre density (rough input): 1.0e+17 cm^-3
Band density, each band (rough): 1.0e+20 cm^-3
Relative permittivity (rough): 10.0
Temperature: 300 K
kT: 25.852 meV
Net doping per centre x: 0.50
Net dopant density: 5.0e+16 cm^-3
D+ fraction: 0.249999
D- fraction: 0.749999
D0 fraction: 1.142e-06
Neutral weight r: 2.638e-06
Ideal shift, x = 0.10: 2.594 meV
Ideal shift, x = 0.50: 14.201 meV
Ideal shift, x = 0.90: 38.060 meV
Ideal shift, x = 0.99: 68.421 meV
Neutrality root, x = 0.5, 250 K: 11.834 meV
Neutrality root, x = 0.5, 350 K: 16.568 meV
Canonical count, 4000 centres: 14.1964 meV
Canonical count, 8000 centres: 14.1985 meV
Neutrality root with carriers: 14.2007 meV
D0 correction to shift: 1.97e-05 meV
Shift for g+ = 1, g- = 4: -3.719 meV
Weak U: -0.05 eV
Shift for weak U: 19.831 meV
Shift for U = +0.70 eV: 367.9 meV
Response dx/dE_F at x = 0.5: 0.02901 per meV
Free electrons at x = 0.5: 1.32e+05 cm^-3
Free holes at x = 0.5: 4.39e+04 cm^-3
Shift at x = 1.1: 661.9 meV
Free electrons at x = 1.1: 1.00e+16 cm^-3
Assumed level spread: 50.0 meV
Shift with level spread: 37.11 meV
Screening length: 13.8 nm
Centres within screening length: 1.10
Coulomb potential spread (rough): 16.4 meV
Shift with Coulomb spread only: 18.44 meV
Combined spread: 52.6 meV
Shift with combined spread: 38.74 meV
Centre density after adjustment: 1.118e+17 cm^-3
x after adjustment: 0.4472
Shift after adjustment: 12.440 meV
```
